# Miniband Electrons in Crossed Fields: The Pendulum Threshold

A semiconductor superlattice of period $d$ has a lowest miniband formed by hopping between neighbouring wells. With energy measured from the miniband bottom, an electron in it has

$$E(\mathbf k)=2t(1-\cos k_zd)+\frac{\hbar^2(k_x^2+k_y^2)}{2m}.$$

Here $z$ is the growth axis, $t>0$ is the hopping energy, so that the miniband is $4t$ wide, and $m$ is the effective mass for motion along the layers. The electron has charge $-e$. A uniform electric field $-F\hat{\mathbf z}$ pushes it with force $eF$ towards positive $z$, and a uniform magnetic field $B\hat{\mathbf y}$ lies in the layer plane; $F$ and $B$ are positive. Time is written $\tau$, because $t$ is taken, and a dot means $d/d\tau$.

At $\tau=0$ the electron is at $z=0$ with $\mathbf k=0$. It is then at rest at the miniband bottom, in the layer plane as well as along $z$. Until part (f) the motion is semiclassical; until part (g) it is also free of collisions and confined to this one miniband. Equations are in SI form. Those containing $e$, $\hbar$, $m$, $F$ and $B$ keep their form in Hartree atomic units, where $e=\hbar=1$.

## (a) The equation of motion

**Find a closed equation for the phase $\varphi=k_zd$, with its initial conditions. Where does the electric field enter?**

The semiclassical equations are

$$\mathbf v=\frac1\hbar\nabla_{\mathbf k}E,\qquad \hbar\dot{\mathbf k}=-e(-F\hat{\mathbf z}+\mathbf v\times\mathbf B).$$

For $\mathbf B=B\hat{\mathbf y}$ the cross product is $(-v_zB,\,0,\,v_xB)$. Hence

$$\hbar\dot k_x=eBv_z,\qquad \hbar\dot k_y=0,\qquad \hbar\dot k_z=eF-eBv_x,$$

and the band gives

$$v_x=\frac{\hbar k_x}{m},\qquad v_z=\frac{2td}{\hbar}\sin\varphi .$$

Since $v_z=\dot z$, the first equation integrates at once. With $k_x=0$ at $z=0$,

$$\hbar k_x=eBz,\qquad v_x=\frac{eBz}{m}.$$

The in-plane velocity is therefore fixed by how far the electron has moved along $z$. Putting it into the third equation and multiplying by $d/\hbar$ gives

$$\dot\varphi=\frac{ed}{\hbar}\left(F-\frac{eB^2z}{m}\right).\tag{1}$$

The magnetic force acts along $z$ like a spring. One more derivative removes the constant $F$:

$$\ddot\varphi=-\frac{e^2B^2d}{\hbar m}\,\dot z=-\frac{e^2B^2d}{\hbar m}\,\frac{2td}{\hbar}\sin\varphi .$$

This is the pendulum equation

$$\ddot\varphi=-\omega_0^2\sin\varphi,\qquad \omega_0=\frac{eBd}{\hbar}\sqrt{\frac{2t}{m}}.\tag{2}$$

The initial conditions follow from $k_z=0$ and from (1) at $z=0$:

$$\varphi(0)=0,\qquad \dot\varphi(0)=\Omega=\frac{eFd}{\hbar}.$$

The electric field does not drive the pendulum. It sets the initial kick, and that kick is the Bloch angular frequency $\Omega$.

## (b) The threshold

**For which fields does the electron cross the zone edge $\varphi=\pi$ and run through the whole zone? What happens at the limiting field?**

Multiply (2) by $\dot\varphi$. Both sides are then total derivatives, so $\tfrac12\dot\varphi^2-\omega_0^2\cos\varphi$ is constant and equals its initial value $\tfrac12\Omega^2-\omega_0^2$. With $1-\cos\varphi=2\sin^2(\varphi/2)$,

$$\dot\varphi^2=\Omega^2-4\omega_0^2\sin^2\frac{\varphi}{2}.\tag{3}$$

There are three cases.

If $\Omega<2\omega_0$, the right side vanishes at $\varphi_m=2\arcsin(\Omega/2\omega_0)<\pi$ and would be negative just beyond. The phase turns back before the edge.

If $\Omega>2\omega_0$, then $\dot\varphi\ge\sqrt{\Omega^2-4\omega_0^2}>0$ throughout. A phase whose rate has a positive lower bound passes $\pi$ and then $2\pi$ in finite time.

If $\Omega=2\omega_0$, equation (3) becomes $\dot\varphi=2\omega_0\cos(\varphi/2)$. Separating the variables with $\psi=\varphi/2$,

$$\omega_0\tau=\int_0^{\varphi/2}\frac{d\psi}{\cos\psi}=\ln\tan\left(\frac{\varphi}{4}+\frac{\pi}{4}\right),\qquad \varphi=4\arctan(e^{\omega_0\tau})-\pi .$$

The phase tends to $\pi$ but does not arrive in finite time.

The electron therefore traverses the zone if and only if $\Omega>2\omega_0$, that is, $eFd/\hbar>2(eBd/\hbar)\sqrt{2t/m}$. The factors $e$, $d$ and $\hbar$ cancel:

$$F>F_c=2B\sqrt{\frac{2t}{m}}.\tag{4}$$

The period drops out because it multiplies the kick and the pendulum frequency alike. The prefactor belongs to $t$ as the hopping energy. Written with the full width $\Delta=4t$, the same field is $B\sqrt{2\Delta/m}$.

## (c) The same threshold from energy

**Replace the cosine by any smooth miniband $\varepsilon(\varphi)$ that rises steadily from $0$ at $\varphi=0$ to $\Delta$ at $\varphi=\pi$. Find the threshold without solving an equation of motion.**

Equation (1) did not use the shape of the miniband, so it still holds. The magnetic force does no work, so the energy gained from the electric field is shared between the miniband and the in-plane motion:

$$\varepsilon(\varphi)=W(z)=eFz-\frac{(eBz)^2}{2m}.$$

The function $W$ is largest at $z_*=mF/(eB^2)$, where

$$W(z_*)=\frac{mF^2}{2B^2}.$$

If this maximum is below $\Delta$, the electron cannot reach the band top. If it is above $\Delta$, then $W=\Delta$ at some $z_\Delta<z_*$. On the way to the edge $z$ grows from zero and cannot pass $z_\Delta$. By (1), $\dot\varphi$ then keeps a positive lower bound, and the edge is crossed. If the two are equal, the electron could be at the edge only at $z=z_*$, where $\dot\varphi=0$ and $v_z=0$. That is a stationary point of the equations, and a smooth flow does not enter a stationary point in finite time. Thus

$$F_c=B\sqrt{\frac{2\Delta}{m}},$$

which is (4) for $\Delta=4t$. The condition says that an electron moving in the plane at speed $F/B$ must have more kinetic energy than the miniband is wide. At threshold the field supplies $eFz_*=2\Delta$, half for climbing the miniband and half for in-plane motion.

## (d) Periods, excursions and drift

**Find the period, the largest excursion along $z$ and the mean in-plane velocity on both sides of the threshold. Does traversing the zone give a steady current along $z$?**

Let $K(\kappa)=\int_0^{\pi/2}du/\sqrt{1-\kappa^2\sin^2u}$ be the complete elliptic integral of modulus $\kappa$.

*Below threshold*, put $\kappa=\Omega/2\omega_0=F/F_c$ and $\sin(\varphi/2)=\kappa\sin u$. Then

$$d\varphi=\frac{2\kappa\cos u\,du}{\sqrt{1-\kappa^2\sin^2u}},\qquad \dot\varphi=2\omega_0\kappa\cos u .$$

The quarter swing from $0$ to $\varphi_m$ takes $\int d\varphi/\dot\varphi=K(\kappa)/\omega_0$, so

$$T=\frac{4K(F/F_c)}{\omega_0}\qquad(F<F_c).$$

*Above threshold*, put $q=F_c/F$ and $\varphi=2u$. One passage through the zone takes

$$T=\int_0^{2\pi}\frac{d\varphi}{\Omega\sqrt{1-q^2\sin^2(\varphi/2)}}=\frac{2}{\Omega}\int_0^{\pi}\frac{du}{\sqrt{1-q^2\sin^2u}}=\frac{4K(F_c/F)}{\Omega}.$$

The excursion follows from (1) solved for $z$:

$$z=\frac{m}{eB^2}\left(F-\frac{\hbar\dot\varphi}{ed}\right).\tag{5}$$

It is largest when $\dot\varphi$ is smallest. Below threshold the pendulum swings back through $\varphi=0$ with $\dot\varphi=-\Omega$. Above threshold the smallest value is $\sqrt{\Omega^2-4\omega_0^2}$, at the zone edge. Therefore

$$z_{\max}=\frac{2mF}{eB^2}\quad(F<F_c),\qquad z_{\max}=\frac{m}{eB^2}\left[F-\sqrt{F^2-F_c^2}\right]\quad(F>F_c).$$

Crossing the threshold upwards halves the excursion.

For the drift, average (5) over a period and use $v_x=eBz/m$:

$$\langle v_x\rangle=\frac FB-\frac{\hbar}{edB}\langle\dot\varphi\rangle .$$

Below threshold $\varphi$ returns to its starting value, so $\langle\dot\varphi\rangle=0$. Above it, $\langle\dot\varphi\rangle=2\pi/T=\pi\Omega/(2K)$. With $\hbar\Omega/(ed)=F$,

$$\langle v_x\rangle=\frac FB\quad(F<F_c),\qquad \langle v_x\rangle=\frac FB\left[1-\frac{\pi}{2K(F_c/F)}\right]\quad(F>F_c).$$

The drift is continuous at threshold, because $K$ diverges there.

Two limits show what the regimes are. For $F\ll F_c$, $K\to\pi/2$ and $T\to2\pi/\omega_0$. With the band-bottom mass $m_z=\hbar^2/(2td^2)$, (2) reads $\omega_0=eB/\sqrt{mm_z}$, the cyclotron frequency of an anisotropic carrier. For $F\gg F_c$, $T\to2\pi\hbar/(eFd)$, the Bloch period. Expanding the square root then gives

$$z_{\max}\simeq\frac{m}{eB^2}\,\frac{F_c^2}{2F}=\frac{m}{eB^2}\,\frac{8tB^2}{2mF}=\frac{4t}{eF},$$

the length over which the field supplies the miniband width.

In both regimes $\dot\varphi$ is periodic, so by (5) $z$ is periodic too, and the mean velocity along $z$ is zero. Traversing the zone is not by itself conduction along the growth axis; a steady current needs scattering.

## (e) Electrons that do not start at rest

**Let the electron start at $z=0$ with phase $\varphi_0$ and in-plane velocity $v_{x0}$. When does it traverse the zone?**

Now $v_x=v_{x0}+eBz/m$. The added constant disappears on differentiation, so (2) stands, but the kick becomes $\dot\varphi(0)=(ed/\hbar)(F-Bv_{x0})$. To pass over the top, the conserved quantity must exceed its value for a pendulum at rest at $\varphi=\pi$:

$$\tfrac12\dot\varphi(0)^2-\omega_0^2\cos\varphi_0>\omega_0^2 .$$

Since $1+\cos\varphi_0=2\cos^2(\varphi_0/2)$, this is $\dot\varphi(0)^2>4\omega_0^2\cos^2(\varphi_0/2)$, or

$$|F-Bv_{x0}|>F_c\left|\cos\frac{\varphi_0}{2}\right|.\tag{6}$$

An electron already part of the way up the miniband needs a smaller kick. One moving with $v_{x0}<0$ gets a larger kick, since its magnetic force aids the electric one. A thermal population therefore has a spread of thresholds, and (4) is the value for a start at rest at the miniband bottom.

## (f) How classical is the pendulum?

**Write the quantum problem for zero canonical momentum along $x$ and find the number that must be small for (4) to be sharp.**

Take $\mathbf A=(Bz,0,0)$, whose curl is $B\hat{\mathbf y}$. The kinetic momentum along $x$ is then $eBz$. With the fields evaluated at the well centres $z=nd$, the electron lives on a chain with hopping $-t$ and site energies

$$\frac{(eBnd)^2}{2m}-eFnd=\frac C2(n-n_0)^2-\frac{Cn_0^2}{2},\qquad C=\frac{e^2B^2d^2}{m},\quad n_0=\frac{eFd}{C}.$$

On a plane wave $e^{in\varphi}$ the hopping gives $-2t\cos\varphi$. Leaving out the constant and dividing by $2t$,

$$\frac{H}{2t}=\frac{h^2(n-n_0)^2}{2}-\cos\varphi,\qquad h=\sqrt{\frac{C}{2t}}=\frac{\hbar\omega_0}{2t}.$$

This is a quantum pendulum with momentum $h(n_0-n)$, which is positive at the start $n=0$, as the kick is. Site number and phase are conjugate, so $h$ plays the part of Planck's constant, and the classical threshold is sharp for $h\ll1$. At fixed $t$, $d$ and $m$, $h$ grows in proportion to $B$.

## (g) A GaAs/AlGaAs-like superlattice

**Take 6.5 nm wells, 2.0 nm barriers, a band offset of 250 meV, a mass of 0.067 electron masses throughout and $B=3.0$ T. Evaluate the threshold and the motion at $0.8F_c$ and $1.25F_c$, and judge how sharp the threshold would be.**

*Miniband.* Diagonalizing the one-dimensional well-and-barrier Hamiltonian in plane waves gives a lowest miniband 40.7 meV wide, separated by 91.7 meV from the next. Its leading cosine component gives $t=9.90$ meV, so $4t=39.6$ meV.

*Threshold.* The pendulum quantum is $\hbar\omega_0=5.814$ meV. From $\Omega=2\omega_0$,

$$eF_c=\frac{2\hbar\omega_0}{d}=\frac{2\times5.814\ \text{meV}}{8.5\ \text{nm}}=1.368\ \text{meV/nm},$$

so $F_c=13.7$ kV/cm, or 0.0137 MV/cm. The computed width, used in the formula of part (c), gives 13.9 kV/cm, about 1% more than the cosine miniband.

*Motion.* For the cosine miniband the formulas of part (d) give:

| | $0.8F_c$ | $1.25F_c$ |
|---|---|---|
| field (kV/cm) | 10.9 | 17.1 |
| period (ps) | 0.904 | 0.361 |
| largest excursion (nm) | 92.6 | 29.0 |
| in-plane drift (nm/ps) | 365 | 121 |

The periods are more sensitive to the miniband's shape than the threshold is. The computed miniband has a second harmonic 12% as large as the first, and at the same two fields it gives periods of 0.954 and 0.353 ps.

In this classical motion the stronger field moves the electron over about 3 superlattice periods instead of 11. Its drift is far below $F/B=570$ nm/ps. At the zone edge the electron has gained $1.71\ \text{meV/nm}\times28.95\ \text{nm}=49.5$ meV, of which 39.6 meV is miniband energy and 9.9 meV is in-plane motion.

*Small corrections.* Let the in-plane kinetic energy $\mathcal T$ obey $\mathcal T(1+\alpha\mathcal T)=p^2/2m$, with a rough $\alpha=0.6$ per eV. To first order $\mathcal T\simeq p^2/2m-\alpha(p^2/2m)^2$. The largest value of $Fp/B-\mathcal T$ is then $\epsilon+\alpha\epsilon^2$, with $\epsilon=mF^2/2B^2$. Setting it equal to $4t$ gives $\epsilon\simeq4t(1-4\alpha t)$, so $F_c$ falls by the fraction $2\alpha t$, about 1.2%. This leaves out the confinement energy. The threshold is decided at the zone edge, so the in-plane mass at the miniband top is the one that counts. The top lies about 82 meV above the bottom of the wells. With the same $\alpha$ this raises the in-plane mass there by about 10% and lowers $F_c$ by roughly a further 4.5% at fixed $t$.

Excitation out of the miniband was estimated by integrating the Schrödinger equation in plane waves for one sweep through the zone. The force was constant at its value for $1.25F_c$, and the magnetic force was left out. At the end a fraction $2.6\times10^{-4}$ lay outside the lowest miniband. Only the order of this number is meaningful: between $1.20F_c$ and $1.30F_c$ it rises and falls between about $4\times10^{-5}$ and $3\times10^{-4}$. During the sweep the admixture of higher minibands reaches about $10^{-2}$, and most of it returns.

*Quantum smearing.* Here $h=5.814/19.8=0.29$, which is not very small. Take a packet centred on $n=0$ and $\varphi=0$, with site probabilities proportional to $e^{-hn^2}$, and expand it in the eigenstates of the chain, found by diagonalization. The weight on states above the pendulum's top energy is 0.21 at $0.8F_c$ and 0.93 at $1.25F_c$. A classical start at rest would give 0 and 1. These weights are for the cosine miniband; with the harmonics of the computed miniband included, the same packet gives 0.13 and 0.89. The smearing also shortens the excursion: for the cosine miniband, the mean position of the packet reaches at most 68 nm at $0.8F_c$ and 26 nm at $1.25F_c$ during the first picosecond, against the classical 92.6 and 29.0 nm.

*Temperature.* Averaging (6) over a Boltzmann distribution gives, for the cosine miniband, the fraction of electrons that would traverse the zone without collisions. The computed miniband lowers these fractions by 0.01 to 0.03.

| | $0.8F_c$ | $1.25F_c$ |
|---|---|---|
| 77 K | 0.31 | 0.84 |
| 300 K | 0.51 | 0.77 |

At 77 K the threshold is still visible as a broad rise; at 300 K much of the contrast is gone. For $10^{16}$ electrons per cm³ the Boltzmann estimate of the band-bottom occupation is 0.19 at 77 K and 0.02 at 300 K. The Pauli principle is thus a modest correction at the lower temperature.

*Scattering.* At $1.25F_c$ the zone edge is reached after 0.181 ps. With a rough, constant lifetime of 0.3 ps, the chance of arriving unscattered is $e^{-0.181/0.3}=0.55$, and the chance of completing the zone is 0.30. The lifetime may well shorten on the way, because the 49.5 meV gained exceeds the optical-phonon energy of roughly 36 meV. A stronger magnetic field at the same $F/F_c$ shortens the traversal as $1/B$, but it raises $h$ as $B$, so less scattering is bought with more quantum smearing.

*The real case.* The offset, the single mass and the lifetime are rough, and a real barrier has a somewhat heavier mass, which lowers $t$. With 0.092 electron masses in the barrier, and with $\psi$ and $\psi'/m$ continuous at the interfaces, $t$ falls by about 20%. Since $F_c\propto\sqrt t$, the threshold then falls by about 11%. Collisionless motion is a poor assumption here: with the lifetime used above, about 45% of electrons scatter before the edge even at $1.25F_c$. The field must also be uniform, since a local deviation changes the local $F/F_c$ in the same proportion. The heavier barrier and the nonparabolicity together lower the threshold by about 13 to 15%, to between 11.6 and 11.9 kV/cm, depending on how the nonparabolicity of the barrier is treated. For these parameters, a field of roughly 12 to 14 kV/cm therefore sets the scale of a gradual change from cyclotron-like to Bloch-like motion. It is not a prediction of where a measured current would peak.
